**Direct-gap threshold of relaxed and coherent germanium-tin**

The program compares the tin fraction x at which E_L − E_Γ reaches zero in relaxed Ge(1−x)Sn(x) and in a film coherent on (001) Ge. To first order, strain changes this difference by (a_L − a_Γ) Tr ε, where a_Γ and a_L are the hydrostatic deformation potentials of the two conduction edges and Tr ε is the relative volume change. The program asserts that the closed threshold formula agrees with a numerical solution based on the full stiffness matrix, the strain projected on the axis of each L valley and a six-state valence matrix. It also asserts that the threshold shift vanishes when the two potentials are set equal while the strain is kept. A tight-binding model of Ge is diagonalized under strain to assert that a_Γ is more negative than a_L, and that (001) strain acts on both edges through its trace at first order. With rough, rounded parameters and band shifts linear in strain, the output gives thresholds of 6.9% tin for relaxed, 9.7% for half-relaxed and 17.5% for coherent material. The coherent value is sensitive: it runs from 15.2% to 21.2% as a_L − a_Γ goes from 5.5 to 6.5 eV, and the crossing disappears above about 6.95 eV. The last lines estimate the effects of cooling and confinement, the equilibrium critical thickness and, with the Γ mass of Ge, the share of electrons in Γ. The 0.3 meV printed for nonlinear strain is a near-cancellation within the tight-binding model, not a size for the real material. LDA bands of Ge give a second-order term of about −24 meV at this strain, enough to remove the coherent crossing, so the coherent threshold holds only for a linear strain response.

## Numerical check

```python
# Result under test: a GeSn film coherent on (001) Ge needs more tin to become
# direct than relaxed GeSn, because compression (Tr strain < 0) raises the Gamma
# edge more than the L edge: shift of E_L - E_Gamma = (a_L - a_Gamma) * Tr(strain).
# Closed threshold: x = 2*delta / (s1 + sqrt(s1**2 - 4*c1*delta)),
#   s1 = s - kappa, c1 = c - kappa*f, kappa = (a_L - a_Gamma)*g*f,
#   g = 2*(1 - C12/C11), f = a_Sn/a_Ge - 1,
#   relaxed E_L - E_Gamma = -delta + s*x - c*x**2   (x = tin fraction).
# Energies in eV, lengths in nm, elastic constants in GPa.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Rough, rounded model parameters in the regime of GeSn at room temperature
LAT_GE, LAT_SN = 0.566, 0.649
C11, C12, C44 = 129.0, 48.0, 67.0
GAM_GE, GAM_SN, BOW_GAM = 0.80, -0.40, 2.4
L_GE, L_SN, BOW_L = 0.66, 0.10, 0.9
A_GAM, A_L, XI_U = -8.0, -2.0, 16.0
A_V, B_V, SPIN_ORBIT = 1.0, -2.9, 0.30
M_GAM, M_LONG, M_TRANS = 0.04, 1.6, 0.08
FILM = 30.0
COOLING_SHIFT = -0.010   # rough change of E_L - E_Gamma on cooling
L_DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def film_strain(x, relaxation=0.0):
    """Strain tensor from zero stress on the free surface."""
    par = (1 - relaxation) * (LAT_GE / (LAT_GE + x * (LAT_SN - LAT_GE)) - 1)
    stiff = np.diag([C11 - C12] * 3 + [C44] * 3).astype(float)
    stiff[:3, :3] += C12
    fixed, free = [0, 1, 5], [2, 3, 4]
    known = np.array([par, par, 0.0])
    out = np.linalg.solve(stiff[np.ix_(free, free)],
                          -stiff[np.ix_(free, fixed)] @ known)
    return np.array([[par, 0, out[2] / 2], [0, par, out[1] / 2],
                     [out[2] / 2, out[1] / 2, out[0]]])


def spin_orbit_matrix():
    levi = np.zeros((3, 3, 3))
    for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        levi[i, j, k], levi[i, k, j] = 1, -1
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    return SPIN_ORBIT / 3 * sum(np.kron(-1j * levi[i], pauli[i]) for i in range(3))


H_SO = spin_orbit_matrix()


def valence_top(eps):
    """Top valence edge for a diagonal strain, unstrained edge = 0."""
    tr = np.trace(eps)
    orb = np.diag(A_V * tr + 3 * B_V * (np.diag(eps) - tr / 3))
    return np.linalg.eigvalsh(np.kron(orb, np.eye(2)) + H_SO)[-1] - SPIN_ORBIT / 3


def relaxed_gaps(x):
    return (GAM_GE * (1 - x) + GAM_SN * x - BOW_GAM * x * (1 - x),
            L_GE * (1 - x) + L_SN * x - BOW_L * x * (1 - x))


def gaps(x, relaxation=0.0, a_gam=A_GAM):
    """Direct gap and the four L gaps of the strained film."""
    eps = film_strain(x, relaxation)
    tr = np.trace(eps)
    top = valence_top(eps)
    gam, ell = relaxed_gaps(x)
    along = np.einsum('vi,ij,vj->v', L_DIRS, eps, L_DIRS)
    xi_d = A_L - XI_U / 3
    return gam + a_gam * tr - top, ell + xi_d * tr + XI_U * along - top


def threshold(relaxation=0.0, a_gam=A_GAM, shift=0.0):
    """Smallest tin fraction up to 0.4 where L lies above Gamma, else nan."""
    def diff(x):
        gam, ell = gaps(x, relaxation, a_gam)
        return ell.min() - gam + shift
    grid = np.linspace(0, 0.4, 401)
    vals = np.array([diff(x) for x in grid])
    up = np.where((vals[:-1] < 0) & (vals[1:] >= 0))[0]
    return brentq(diff, grid[up[0]], grid[up[0] + 1]) if len(up) else np.nan


# Closed formula
delta = GAM_GE - L_GE
bow = BOW_GAM - BOW_L
s_lin = (L_SN - GAM_SN) + delta + bow
misfit = LAT_SN / LAT_GE - 1
g_vol = 2 * (1 - C12 / C11)


def coefficients(da):
    kappa = da * g_vol * misfit
    return s_lin - kappa, bow - kappa * misfit


def closed_threshold(da):
    s1, c1 = coefficients(da)
    return 2 * delta / (s1 + np.sqrt(s1**2 - 4 * c1 * delta))


DA = A_L - A_GAM
x_rel, x_coh = threshold(relaxation=1.0), threshold()
x_half = threshold(relaxation=0.5)
assert abs(x_rel - closed_threshold(0.0)) < 1e-6
assert abs(x_coh - closed_threshold(DA)) < 1e-3   # third order in misfit dropped
assert x_rel < x_half < x_coh
x_equal = threshold(a_gam=A_L)                    # strain kept, potentials equal
assert abs(x_equal - x_rel) < 1e-6

# Critical difference of potentials: definition against zero discriminant
xs = np.linspace(0.05, 0.6, 1101)
ratio = [(relaxed_gaps(x)[1] - relaxed_gaps(x)[0]) / -np.trace(film_strain(x))
         for x in xs]
da_crit, x_crit = max(ratio), xs[int(np.argmax(ratio))]


def discriminant(da):
    s1, c1 = coefficients(da)
    return s1**2 - 4 * c1 * delta


assert abs(da_crit - brentq(discriminant, 5, 8)) < 0.05
assert np.isnan(threshold(a_gam=A_L - da_crit - 0.1))
assert np.isfinite(threshold(a_gam=A_L - da_crit + 0.1))

# Example film: strain, valley and valence-edge formulas
X_EX = 0.10
eps = film_strain(X_EX)
par, perp, tr = eps[0, 0], eps[2, 2], np.trace(eps)
assert abs(perp + 2 * C12 / C11 * par) < 1e-12 and abs(tr - g_vol * par) < 1e-12
gam_ex, ell_ex = gaps(X_EX)
assert np.ptp(ell_ex) < 1e-12
hh_shift = A_V * tr + B_V * (par - perp)
assert abs(valence_top(eps) - hh_shift) < 1e-10
d_rel = relaxed_gaps(X_EX)[1] - relaxed_gaps(X_EX)[0]
d_coh = ell_ex.min() - gam_ex
assert abs(d_coh - d_rel - DA * tr) < 1e-10 and d_rel > 0 > d_coh
gap_at_threshold = gaps(x_coh)[0]
assert gap_at_threshold > 0

# Microscopic check: spinless nearest-neighbour sp3s* bands, rough Ge parameters,
# every hopping proportional to (bond length)**-2, orbitals s, px, py, pz, s*
ONSITE = np.array([-5.88, 1.61, 1.61, 1.61, 6.39] * 2)
SS, SP, STARP, PPS, PPP = -1.695, 2.366, 2.260, 2.853, -0.823
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) * LAT_GE / 4
K_L = L_DIRS * np.sqrt(3) * np.pi / LAT_GE


def hopping(k, deform):
    k_new = np.linalg.inv(deform).T @ k
    block = np.zeros((5, 5), complex)
    for old in BONDS:
        bond = deform @ old
        length = np.linalg.norm(bond)
        u = bond / length
        t = np.zeros((5, 5))
        t[0, 0] = SS
        t[0, 1:4], t[1:4, 0] = SP * u, -SP * u
        t[4, 1:4], t[1:4, 4] = STARP * u, -STARP * u
        t[1:4, 1:4] = PPS * np.outer(u, u) + PPP * (np.eye(3) - np.outer(u, u))
        block += np.exp(1j * k_new @ bond) * t * (np.linalg.norm(old) / length)**2
    full = np.zeros((10, 10), complex)
    full[:5, 5:], full[5:, :5] = block, block.conj().T
    return full


def conduction(k, strain):
    h = np.diag(ONSITE) + hopping(k, np.eye(3) + strain)
    return np.linalg.eigvalsh(h)[4]


def slope(k, strain, step=1e-4):
    return (conduction(k, step * strain) - conduction(k, -step * strain)) / (2 * step)


biax = np.diag([1.0, 1.0, -2 * C12 / C11])
tb = {}
for name, k in (("Gamma", np.zeros(3)), ("L", K_L[0])):
    hop = hopping(k, np.eye(3))
    energy, vec = np.linalg.eigh(np.diag(ONSITE) + hop)
    state = vec[:, 4]
    weight = np.abs(state)**2
    hop_energy = (state.conj() @ hop @ state).real
    a_iso = slope(k, np.eye(3)) / 3
    assert abs(a_iso + 2 / 3 * hop_energy) < 1e-4
    phase_sum = abs(np.exp(1j * BONDS @ k).sum())
    tb[name] = (energy[4], weight @ ONSITE, hop_energy, a_iso,
                weight[0] + weight[5], phase_sum)
assert abs(tb["Gamma"][4] - 1) < 1e-8
a_gam_tb, a_l_tb = tb["Gamma"][3], tb["L"][3]
assert a_gam_tb < a_l_tb < 0
assert abs(slope(np.zeros(3), biax) - a_gam_tb * np.trace(biax)) < 1e-3
for k in K_L:
    assert abs(slope(k, biax) - a_l_tb * np.trace(biax)) < 1e-3
n111 = L_DIRS[0]   # contrast: strain in a (111) plane, atoms moved with the lattice
plane111 = np.eye(3) - 2 * np.outer(n111, n111)
split111 = np.ptp([slope(k, plane111) for k in K_L])
assert split111 > 0.5

# Estimates of neglected effects, as shifts of E_L - E_Gamma at the coherent threshold;
# the nonlinear strain term nearly cancels in this tight-binding model and does not
# give the size of the effect in real material
eps_t = film_strain(x_coh)
tb_diff = [conduction(K_L[0], e) - conduction(np.zeros(3), e)
           for e in (eps_t, np.zeros((3, 3)))]
nonlinear = tb_diff[0] - tb_diff[1] - (a_l_tb - a_gam_tb) * np.trace(eps_t)
inv_mass = np.outer(n111, n111) / M_LONG + (np.eye(3) - np.outer(n111, n111)) / M_TRANS
m_l_z = 1 / inv_mass[2, 2]
well = (const.hbar * np.pi / (FILM * 1e-9))**2 / (2 * const.m_e * const.e)
conf_gam, conf_l = well / M_GAM, well / m_l_z
confinement = conf_l - conf_gam
burgers = LAT_GE / np.sqrt(2)
poisson = C12 / (C11 + C12)
h0 = burgers * (1 - poisson / 4) / (4 * np.pi * abs(eps_t[0, 0]) * (1 + poisson))
h_crit = brentq(lambda h: h - h0 * (np.log(h / burgers) + 1), h0, 500)
dos_ratio = 4 * np.sqrt(M_LONG * M_TRANS**2) / M_GAM**1.5
kt = const.k * 300 / const.e
total = nonlinear + COOLING_SHIFT + confinement


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Lattice constants Ge, Sn: {LAT_GE}, {LAT_SN} nm; misfit f: {misfit:.4f}")
print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa; g = 2(1-C12/C11): {g_vol:.4f}")
print(f"Gamma gap Ge, Sn, bowing: {GAM_GE}, {GAM_SN}, {BOW_GAM} eV")
print(f"L gap Ge, Sn, bowing: {L_GE}, {L_SN}, {BOW_L} eV")
print(f"a_Gamma, a_L, Xi_u: {A_GAM}, {A_L}, {XI_U} eV")
print(f"Valence a_v, b, spin-orbit: {A_V}, {B_V}, {SPIN_ORBIT} eV")
print(f"delta, s, c: {delta:.3f}, {s_lin:.3f}, {bow:.3f} eV")
s1, c1 = coefficients(DA)
print(f"kappa, s-kappa, c-kappa*f: {s_lin - s1:.4f}, {s1:.4f}, {c1:.4f} eV")
print(f"--- film with {100 * X_EX:.0f} % tin")
print(f"Strain in plane, vertical, trace: {100*par:.3f}, {100*perp:.3f}, {100*tr:.3f} %")
show("Gamma edge shift", 1e3 * A_GAM * tr, "meV", 1)
show("L edge shift", 1e3 * A_L * tr, "meV", 1)
show("Heavy-hole edge shift", 1e3 * hh_shift, "meV", 1)
show("E_L - E_Gamma relaxed", 1e3 * d_rel, "meV", 1)
show("E_L - E_Gamma coherent", 1e3 * d_coh, "meV", 1)
print("--- tin content at the crossing")
show("Relaxed", 100 * x_rel, "%", 2)
show("Half relaxed", 100 * x_half, "%", 2)
show("Coherent, numerical", 100 * x_coh, "%", 2)
show("Coherent, closed formula", 100 * closed_threshold(DA), "%", 2)
show("Coherent, with a_Gamma set equal to a_L", 100 * x_equal, "%", 2)
for da in (DA - 0.5, DA + 0.5):
    show(f"Coherent, a_L - a_Gamma = {da:.1f} eV", 100 * threshold(a_gam=A_L - da), "%", 2)
show("Critical a_L - a_Gamma", da_crit, "eV", 2)
show("Tin content at that critical value", 100 * x_crit, "%", 1)
show("Direct gap at coherent threshold", gap_at_threshold, "eV")
show("In-plane strain at coherent threshold", 100 * eps_t[0, 0], "%", 2)
print("--- tight-binding model of Ge")
for name, v in tb.items():
    print(f"{name}: energy {v[0]:.3f}, on-site {v[1]:.3f}, hopping {v[2]:.3f} eV")
    print(f"{name}: a {v[3]:.3f} eV, s weight {v[4]:.3f}, s-s phase sum {v[5]:.3f}")
show("L splitting per unit (111)-plane strain", split111, "eV", 2)
print("--- neglected effects at coherent threshold (shift of E_L - E_Gamma)")
for label, shift in (("Nonlinear strain (tight binding)", nonlinear),
                     ("Cooling, rough input", COOLING_SHIFT),
                     (f"Confinement, {FILM:.0f} nm, hard walls", confinement),
                     ("All three together", total)):
    print(f"{label}: {1e3*shift:.1f} meV; crossing at {100*threshold(shift=shift):.2f} %")
print(f"Confinement energy Gamma, L: {1e3*conf_gam:.1f}, {1e3*conf_l:.1f} meV")
print(f"Masses Gamma, L long., L transv., L vertical: {M_GAM}, {M_LONG}, {M_TRANS}, {m_l_z:.3f} m_e")
show("Equilibrium critical thickness (Matthews-Blakeslee)", h_crit, "nm", 1)
show("Gamma share of electrons at crossing, 300 K, Gamma mass of Ge", 100 / (1 + dos_ratio), "%", 1)
show("E_L - E_Gamma for half the electrons in Gamma, same mass, nondegenerate", 1e3 * kt * np.log(dos_ratio), "meV", 0)
print("checks complete")
```

It prints:

```
Lattice constants Ge, Sn: 0.566, 0.649 nm; misfit f: 0.1466
C11, C12: 129, 48 GPa; g = 2(1-C12/C11): 1.2558
Gamma gap Ge, Sn, bowing: 0.8, -0.4, 2.4 eV
L gap Ge, Sn, bowing: 0.66, 0.1, 0.9 eV
a_Gamma, a_L, Xi_u: -8.0, -2.0, 16.0 eV
Valence a_v, b, spin-orbit: 1.0, -2.9, 0.3 eV
delta, s, c: 0.140, 2.140, 1.500 eV
kappa, s-kappa, c-kappa*f: 1.1049, 1.0351, 1.3380 eV
--- film with 10 % tin
Strain in plane, vertical, trace: -1.445, 1.076, -1.815 %
Gamma edge shift: 145.2 meV
L edge shift: 36.3 meV
Heavy-hole edge shift: 55.0 meV
E_L - E_Gamma relaxed: 59.0 meV
E_L - E_Gamma coherent: -49.9 meV
--- tin content at the crossing
Relaxed: 6.87 %
Half relaxed: 9.65 %
Coherent, numerical: 17.49 %
Coherent, closed formula: 17.47 %
Coherent, with a_Gamma set equal to a_L: 6.87 %
Coherent, a_L - a_Gamma = 5.5 eV: 15.20 %
Coherent, a_L - a_Gamma = 6.5 eV: 21.16 %
Critical a_L - a_Gamma: 6.95 eV
Tin content at that critical value: 32.4 %
Direct gap at coherent threshold: 0.400 eV
In-plane strain at coherent threshold: -2.50 %
--- tight-binding model of Ge
Gamma: energy 0.900, on-site -5.880, hopping 6.780 eV
Gamma: a -4.520 eV, s weight 1.000, s-s phase sum 4.000
L: energy 0.764, on-site -1.782, hopping 2.546 eV
L: a -1.697 eV, s weight 0.562, s-s phase sum 2.000
L splitting per unit (111)-plane strain: 10.63 eV
--- neglected effects at coherent threshold (shift of E_L - E_Gamma)
Nonlinear strain (tight binding): 0.3 meV; crossing at 17.43 %
Cooling, rough input: -10.0 meV; crossing at 19.35 %
Confinement, 30 nm, hard walls: -6.9 meV; crossing at 18.75 %
All three together: -16.5 meV; crossing at 20.66 %
Confinement energy Gamma, L: 10.4, 3.6 meV
Masses Gamma, L long., L transv., L vertical: 0.04, 1.6, 0.08, 0.117 m_e
Equilibrium critical thickness (Matthews-Blakeslee): 2.7 nm
Gamma share of electrons at crossing, 300 K, Gamma mass of Ge: 1.9 %
E_L - E_Gamma for half the electrons in Gamma, same mass, nondegenerate: 101 meV
checks complete
```
